# Accumulation-Layer Capacitance and the Limit of the Mott-Schottky Formula

An n-type semiconductor electrode is held in an electrolyte in the dark, and its capacitance is measured with a small alternating voltage. At positive bias electrons have been driven away from the surface, and a plot of \(1/C^2\) against electrode potential is nearly straight. As the bias is made more negative, the line falls towards zero. If it were followed further, \(1/C^2\) would become negative and the capacitance imaginary. The electrode does nothing of the kind: it passes through flat band and begins to collect electrons. The question is what capacitance it then has, and which assumption behind the straight line has been lost.

## The model and its signs

The semiconductor fills \(x>0\) and is uniform in the other directions. It has permittivity \(\varepsilon\), and fully ionized donors of uniform density \(N\). Holes, surface states and steady current are left out. The electrons are classical and in equilibrium, and the measuring signal is slow enough for them to follow.

Let \(\phi(x)\) be the electrostatic potential relative to the neutral bulk, \(\phi_s\) its surface value, and \(e>0\) the elementary charge. An electron has potential energy \(-e\phi\), so positive \(\phi_s\) attracts electrons. Thus \(\phi_s>0\) is accumulation and \(\phi_s<0\) is depletion. With

\[
u=\frac{e\phi}{kT},\qquad n=Ne^{u},\qquad \rho=eN(1-e^{u}), \tag{1}
\]

Poisson's equation \(\phi''=-\rho/\varepsilon\) becomes

\[
u''=\frac{e^{u}-1}{L^2},\qquad L=\sqrt{\frac{\varepsilon kT}{e^2N}}, \tag{2}
\]

where primes denote \(d/dx\) and \(L\) is the Debye length.

## From the field to the capacitance

Multiply (2) by \(u'\). The left side is the derivative of \(u'^2/2\), and the right side is the derivative of \((e^u-u)/L^2\). Integration gives

\[
\frac{u'^2}{2}=\frac{e^u-u}{L^2}+A .
\]

Deep in the bulk \(u=u'=0\), so \(A=-1/L^2\), and

\[
u'^2=\frac{2}{L^2}\left(e^u-u-1\right). \tag{3}
\]

The bracket is not negative, because \(e^u\) lies above its tangent \(1+u\). The potential decays into the bulk, so \(u'\) has the sign opposite to \(u\).

The charge per area in the semiconductor follows from integrating \(\rho=-\varepsilon\phi''\) over \(x>0\). Since \(\phi'\) vanishes in the bulk, \(Q=\varepsilon\phi'(0)\). Write \(s=\operatorname{sgn}(u_s)\) and

\[
q=s\sqrt{2\left(e^{u_s}-u_s-1\right)} . \tag{4}
\]

Then

\[
Q=-\frac{\varepsilon kT}{eL}\,q . \tag{5}
\]

Accumulation has \(q>0\) and negative \(Q\), as extra electrons require.

The capacitance is \(C=-dQ/d\phi_s\). The minus sign is needed because raising \(\phi_s\) brings in negative charge. Since \(d\phi_s=(kT/e)\,du_s\), (5) gives \(C=(\varepsilon/L)\,dq/du_s\). Differentiating \(q^2=2(e^{u_s}-u_s-1)\) gives \(2q\,dq/du_s=2(e^{u_s}-1)\). Therefore

\[
C=\frac{\varepsilon}{L}\,\frac{e^{u_s}-1}{q}
=\frac{\varepsilon}{L}\,\frac{|e^{u_s}-1|}{\sqrt{2(e^{u_s}-u_s-1)}} . \tag{6}
\]

One expression covers both sides of flat band. As a test, Poisson's equation was integrated from the bulk to eight surface potentials between \(u_s=-19.3\) and \(u_s=8\), the charge was summed along the way, and its derivative was taken by differences. The largest relative disagreement with (6) was \(4\times10^{-6}\).

## Flat band is an ordinary point

At \(u_s=0\) both numerator and denominator of (6) vanish, so the limit needs an expansion. For the inverse square,

\[
\left(\frac{\varepsilon}{LC}\right)^2=\frac{2(e^{u_s}-u_s-1)}{(e^{u_s}-1)^2}. \tag{7}
\]

The numerator is \(u_s^2(1+u_s/3+u_s^2/12+\dots)\). The denominator is \(u_s^2(1+u_s/2+u_s^2/6+\dots)^2=u_s^2(1+u_s+7u_s^2/12+\dots)\), and the reciprocal of its last bracket is \(1-u_s+5u_s^2/12+\dots\). Multiplying,

\[
\left(\frac{\varepsilon}{LC}\right)^2
=1-\frac{2u_s}{3}+\left(\frac{1}{12}-\frac13+\frac{5}{12}\right)u_s^2+\dots
=1-\frac{2u_s}{3}+\frac{u_s^2}{6}+\dots \tag{8}
\]

Hence \(C=\varepsilon/L\) at flat band, and to first order \(C=(\varepsilon/L)(1+u_s/3)\). The capacitance is finite and already rising as accumulation begins.

## Where the straight line comes from

Now take depletion, \(u_s=-v\) with \(v\gg1\). Equation (7) becomes

\[
\left(\frac{\varepsilon}{LC}\right)^2=\frac{2(v-1+e^{-v})}{(1-e^{-v})^2}
=2(v-1)+2(2v-1)e^{-v}+\dots, \tag{9}
\]

where \((1-e^{-v})^{-2}=1+2e^{-v}+\dots\) was used. Dropping the exponentially small part and using \(L^2/\varepsilon^2=kT/(\varepsilon e^2N)\) gives the Mott-Schottky formula,

\[
\frac1{C^2}=\frac{2}{\varepsilon eN}\left(-\phi_s-\frac{kT}{e}\right). \tag{10}
\]

Its slope in \(u_s\), in the reduced units of (8), is \(-2\), three times the slope at flat band. Numerical integration gave \(-2.0000\) between \(u_s=-20\) and \(-12\), and \(-0.6668\) across flat band.

The line reaches zero at \(\phi_s=-kT/e\), while the electrode is still on the depletion side. The formula has therefore failed before flat band is reached. Beyond its zero it gives a negative \(1/C^2\).

A simpler picture shows the physical reason. Suppose that all electrons have left a layer of width \(W\). The charge density there is \(+eN\), the surface potential is \(\phi_s=-eNW^2/(2\varepsilon)\), and a small change of charge occurs at the far edge, so \(C=\varepsilon/W\). Eliminating \(W\) gives (10) without the term \(kT/e\), which comes from the gradual electron edge. This layer stores charge of one sign, at a density fixed by the donors, and stores more of it by growing wider. Accumulation needs the opposite sign. No real width of donor charge can supply it: \(\phi_s>0\) would require \(W^2<0\). The exponential discarded in (9), \(e^{-v}=e^{u_s}\), is the electron density at the surface relative to the donors, and in accumulation it is the largest term in the bracket of (3).

## Strong accumulation

From (4), \(e^{u_s}-1=q^2/2+u_s\). Substitution in (6) gives an identity that separates the leading behaviour from its correction:

\[
C=\frac{\varepsilon}{L}\left(\frac q2+\frac{u_s}{q}\right). \tag{11}
\]

For \(e^{u_s}\gg u_s\), \(q\simeq\sqrt2\,e^{u_s/2}\) and the second term is negligible. With (5),

\[
C\simeq\frac{e|Q|}{2kT}\simeq\frac{\varepsilon}{\sqrt2\,L}\,e^{u_s/2}. \tag{12}
\]

The capacitance grows by a factor of ten for each \(2\ln(10)\,kT/e\) of surface potential, which is 119 mV at 300 K. This rate holds only while the electrons remain classical. For the zinc oxide electrode treated below, Fermi-Dirac statistics already reduce the growth between 0.10 and 0.22 V to a factor of about four.

The shape of the layer explains the growth. Where \(e^u\) dominates, (3) reads \(u'=-(\sqrt2/L)e^{u/2}\). Then \(d(e^{-u/2})/dx=-\tfrac12e^{-u/2}u'=1/(\sqrt2L)\), and integration from the surface gives

\[
n(x)=\frac{Ne^{u_s}}{(1+x/\ell)^2},\qquad \ell=\sqrt2\,L\,e^{-u_s/2}. \tag{13}
\]

More charge makes the layer thinner, whereas more depletion charge makes its layer wider.

The distance \(\varepsilon/C\) has a direct meaning on both sides. Integrating by parts,

\[
\int_0^\infty x\rho\,dx=-\varepsilon\int_0^\infty x\phi''\,dx=\varepsilon\int_0^\infty\phi'\,dx=-\varepsilon\phi_s . \tag{14}
\]

The centroid of the total charge is thus \(-\varepsilon\phi_s/Q\). Varying (14) shows that a small added charge \(\delta Q\) has its centroid at \(-\varepsilon\,\delta\phi_s/\delta Q=\varepsilon/C\).

## The electrolyte side

The electrode potential \(E\) is not \(\phi_s\). Measured from its flat-band value, with a Helmholtz layer of constant capacitance \(C_H\), and in an electrolyte concentrated enough for its diffuse layer to be ignored,

\[
E-E_{fb}=-\phi_s+\frac{Q}{C_H}. \tag{15}
\]

Differentiation with respect to \(Q\), using \(-d\phi_s/dQ=1/C\), gives

\[
\frac1{C_{tot}}=\frac{dE}{dQ}=\frac1C+\frac1{C_H}. \tag{16}
\]

In accumulation the classical \(C\) of (6) rises without limit, so within this model \(C_{tot}\) approaches \(C_H\). In a real electrode the exclusion principle and the finite depth of the electron layer slow the rise, and \(C_{tot}\) can stay well below \(C_H\). A growing share of the applied voltage then falls across the Helmholtz layer, and the band edges at the surface shift relative to the electrolyte.

In depletion the same layer does little harm. Within (10), \(Q=\sqrt{2\varepsilon eN(-\phi_s-kT/e)}\) and \(1/C=Q/(\varepsilon eN)\). Squaring (16) and replacing \(-\phi_s\) by means of (15),

\[
\frac1{C_{tot}^2}=\frac{2(-\phi_s-kT/e)}{\varepsilon eN}+\frac{2Q}{\varepsilon eNC_H}+\frac1{C_H^2}
=\frac{2(E-E_{fb}-kT/e)}{\varepsilon eN}+\frac1{C_H^2}. \tag{17}
\]

The slope is unchanged. The intercept lies at \(E_{fb}+kT/e-\varepsilon eN/(2C_H^2)\), so a flat-band potential read from the line is shifted by both terms. The second grows with doping and permittivity, and is larger for a smaller \(C_H\). For the electrode of the next section it is about 3 μV, far less than \(kT/e\).

## A zinc oxide electrode

Take n-type ZnO in an aqueous electrolyte at 300 K, with rough typical values: relative permittivity 9, electron mass \(0.25\,m_e\), \(N=10^{16}\ \text{cm}^{-3}\) and \(C_H=15\ \mu\text{F/cm}^2\). Here \(kT/e=25.85\) mV and

\[
L=\sqrt{\frac{(7.97\times10^{-13}\ \text{F/cm})(0.02585\ \text{V})}{(1.602\times10^{-19}\ \text{C})(10^{16}\ \text{cm}^{-3})}}=35.9\ \text{nm}.
\]

The flat-band capacitance is \(\varepsilon/L=0.222\ \mu\text{F/cm}^2\). Now set \(\phi_s=+0.10\) V, so that \(u_s=3.868\) and \(e^{u_s}=47.85\). Then

\[
q=\sqrt{2(47.85-3.868-1)}=9.272,
\]
\[
C=0.2222\times\frac{46.85}{9.272}=1.12\ \mu\text{F/cm}^2=0.0112\ \text{F/m}^2 .
\]

The charge magnitude is \(0.2222\times0.02585\times9.272=0.0533\ \mu\text{C/cm}^2\). The strong-accumulation form \(e|Q|/(2kT)\) gives \(1.03\ \mu\text{F/cm}^2\), 8% below (6); the missing part is the second term of (11). The charge centroid is at 15.0 nm, but added charge is centred at \(\varepsilon/C=7.1\) nm, closer to the surface.

The full formula and (10) compare as follows, with \(1/C^2\) in \(\text{cm}^4/\mu\text{F}^2\):

| \(\phi_s\) (V) | \(1/C^2\), full | \(1/C^2\), Mott-Schottky |
|---|---|---|
| −0.20 | 273.1 | 272.8 |
| −0.10 | 122.0 | 116.2 |
| −0.05 | 59.7 | 37.8 |
| 0 | 20.2 | −40.5 |
| +0.10 | 0.79 | −197.1 |

At −0.10 V the straight line is 5% below the full value, and at −0.05 V it is 37% below. At flat band it has the wrong sign.

The Helmholtz layer takes \(0.0533/15\) V, or 3.6 mV, so (15) gives \(E-E_{fb}=-0.104\) V. By (16) the total capacitance is \(1.04\ \mu\text{F/cm}^2\), 7% below \(C\). This assumes a concentrated electrolyte. An uncharged diffuse layer of a 1:1 salt in series would lower the total to 1.03 at 0.1 M, 1.00 at 10 mM and \(0.91\ \mu\text{F/cm}^2\) at 1 mM.

## Where the classical result stops

The exponential in (12) cannot continue, because electrons obey the exclusion principle. For any local charge law \(\rho(\phi)\), multiplying Poisson's equation by \(\phi'\) and integrating gives \(Q^2=-2\varepsilon\int_0^{\phi_s}\rho\,d\phi\). Differentiation gives \(2Q\,dQ/d\phi_s=-2\varepsilon\rho_s\), so

\[
C=\frac{\varepsilon\rho_s}{Q}, \tag{18}
\]

where \(\rho_s\) is the charge density at the surface. Fermi-Dirac statistics can be inserted here. The classical surface density reaches the effective density of states, \(3.1\times10^{18}\ \text{cm}^{-3}\), at \(\phi_s=0.149\) V. Relative to (6) at the same \(\phi_s\), Fermi-Dirac statistics lower \(C\) by 4% at 0.10 V, 18% at 0.15 V and 49% at 0.20 V. Partial filling of donors 50 meV deep, with the ionized bulk density held fixed, changes the 0.10 V result by a further 0.3%.

A larger correction at 0.10 V comes from the wave nature of the electrons. Equation (13) gives a layer scale \(\ell=7.3\) nm, while the thermal wavelength is 8.6 nm. An electron density that must vanish at the surface cannot follow the classical profile, which is highest there. A self-consistent Schrödinger-Poisson calculation with an impenetrable wall and Fermi occupation gives \(0.74\ \mu\text{F/cm}^2\) at 0.10 V, 34% below the classical value at equal \(\phi_s\). The quantum layer also holds less charge at that potential. Compared at equal charge, \(0.042\ \mu\text{C/cm}^2\), the reduction is 19%. At 0.05 V and equal \(\phi_s\) it is 16%, and at \(\phi_s=0\) it is still about 6%.

For a real ZnO electrode, (6) is therefore a guide to the onset of accumulation, and is not quantitative at 0.10 V for these parameters. Of the assumptions whose effect was calculated here, the classical electron profile moves the number most. With the quantum value, (16) gives about \(0.70\ \mu\text{F/cm}^2\) in place of 1.04. The impenetrable wall and the constant \(C_H\) are themselves idealizations. The quantum value is also a mean-field one: it omits correlation between the electrons and their image force at the electrolyte. The distance at which two electrons interact with energy \(kT\), \(e^2/(4\pi\varepsilon kT)=6.2\) nm, is comparable to \(\ell\). Rough estimates of these terms move the \(0.74\ \mu\text{F/cm}^2\) to values between about 0.69 and 0.90, so its second digit is not a prediction for a real electrode. Surface states add charge that the model omits, and a rough surface has more true area than its geometric area. Temperature matters too: at 340 K and the same \(\phi_s\), the classical value falls to \(0.85\ \mu\text{F/cm}^2\), 24% lower.

Accumulation also favours cathodic reactions such as hydrogen evolution. If the current density \(j\) is proportional to the surface electron density, its conductance is \(ej/kT\). This equals the capacitive admittance \(\omega C\) when \(j=\omega CkT/e\), which is \(0.18\ \text{mA/cm}^2\) at 1 kHz. The measured current must be well below this for the response to be mainly capacitive. The semiconductor is fast enough at this frequency. For a rough mobility \(\mu=100\ \text{cm}^2/\text{Vs}\), its dielectric relaxation time \(\varepsilon/(eN\mu)\) is 5 ps. Charging the layer through a neutral bulk of thickness \(d\), whose resistance for unit area is \(d/(eN\mu)\), takes longer by the factor \(dC/\varepsilon\). For \(d=0.5\) mm this gives about 0.35 μs, still far below \(1/\omega=0.16\) ms at 1 kHz.

The smooth donor charge is also an idealization. The mean donor spacing \(N^{-1/3}\) is 46 nm, more than the Debye length, and the effect of this graininess on \(C\) was not calculated. Three other omissions are small for these numbers. The surface field at +0.10 V is 0.067 MV/cm, far below the rough scale of 1 MV/cm at which breakdown becomes a concern. At \(\phi_s=-0.50\) V the equilibrium hole density at the surface is about \(3\times10^{-42}N\), though illumination would supply holes that this estimate excludes. Tunnelling through the depletion barrier is measured by \(E_{00}=(e\hbar/2)\sqrt{N/(m\varepsilon)}\), with \(m\) the electron mass in the crystal. This is 1.24 meV, small beside \(kT=25.85\) meV.

The numerical output below contains one wrong line. Its tunnelling energy, about \(7.7\times10^{18}\) meV, was divided once too often by the numerical value of \(e\) in coulombs. Multiplying by \(1.602\times10^{-19}\) restores the 1.24 meV used here. No other printed number depends on it.

## Table of computed values

```
temperature 300 K, kT/e 25.85 mV
relative permittivity 9.0, mass ratio 0.25
donor density 1.0e+16 cm^-3
Helmholtz capacitance 15.0 uF/cm2
Debye length L 35.86 nm
flat-band capacitance 0.2222 uF/cm2
largest relative error of C formula 4.2e-06
reduced slope of C^-2: flat band -0.6668
reduced slope of C^-2: depletion -2.0000
depletion line reaches zero at phi_s -25.84 mV
strong accumulation: 119.1 mV per decade
phi_s V | C uF/cm2 | C^-2 and Mott-Schottky C^-2, cm4/uF2
-0.50 | 0.0367 | 742.749 | 742.749
-0.20 | 0.0605 | 273.058 | 272.802
-0.10 | 0.0905 | 122.046 | 116.152
-0.05 | 0.1294 | 59.692 | 37.828
+0.00 | 0.2222 | 20.248 | -40.497
+0.05 | 0.4659 | 4.607 | -118.822
+0.10 | 1.1230 | 0.793 | -197.146
main point phi_s 0.10 V, u_s 3.8682
exp(u_s) = surface n/N 47.85
reduced charge 9.2722
reduced capacitance 5.0533
electron charge magnitude 0.05327 uC/cm2
C 1.1230 uF/cm2 = 0.01123 F/m2
e|Q|/(2kT) 1.0303 uF/cm2
eps/C 7.10 nm, centroid 14.96 nm
Helmholtz voltage magnitude 3.55 mV
E - E_fb -0.1036 V
C with Helmholtz layer 1.0448 uF/cm2
band density of states Nc 3.14e+18 cm^-3
surface n = Nc (classical) at phi_s 0.149 V
phi_s V | C classical | C Fermi-Dirac, uF/cm2
0.05 | 0.4659 | 0.4635
0.10 | 1.1230 | 1.0818
0.15 | 2.8802 | 2.3497
0.20 | 7.5310 | 3.8516
donor depth 50 meV, degeneracy factor 2
C Fermi-Dirac + donor filling, main point 1.0855 uF/cm2
thermal wavelength 8.61 nm
phi_s V | quantum C uF/cm2 | Q uC/cm2 | classical C at same Q
0.05 | 0.392 | 0.0142 | 0.432
0.10 | 0.739 | 0.0417 | 0.911
e phi/kT at 144 nm: quantum 0.0369, classical 0.0382
e phi/kT at 215 nm: quantum 0.0039, classical 0.0051
classical C at 340 K, main point 0.8508 uF/cm2
gap 3.3 eV, hole mass ratio 0.6
log10 of surface holes/N at -0.50 V: -41.5
surface field at +0.10 V 0.0668 MV/cm
surface field at -0.50 V 0.0437 MV/cm
tunnelling energy E00 7725483146366274560.000 meV
mobility 100 cm2/Vs, relaxation 4.97 ps
matching faradaic current at 1 kHz 0.182 mA/cm2
```
